# Gate Permittivity and Mobility in a Two-Dimensional Channel

**Q:** I am choosing a gate oxide for a two-dimensional semiconductor whose mobility is limited by charged impurities. A larger permittivity weakens the Coulomb potential, so I would take the oxide with the largest permittivity. Why would I hesitate?

**A:** Your electrostatics is right. The question is what supplies the permittivity. Let us first calculate the benefit.

Take a thin sheet at \(z=0\), with oxide of relative permittivity \(\epsilon\) below and vacuum above. For in-plane wavevector \(q\), Laplace's equation gives \(\phi=\phi_q e^{-q|z|}\) on both sides. The jump in electric displacement equals the total sheet charge:
\[
\epsilon_0 q(\epsilon+1)\phi_q=\sigma_q+\sigma_{\rm pol}+\sigma_{\rm car}.
\]
Here \(\sigma_q\) is the impurity charge. The sheet's bound electrons have in-plane polarization \(-2\epsilon_0r_0\nabla\phi\), which defines the length \(r_0\). Minus its divergence is \(\sigma_{\rm pol}=-2\epsilon_0r_0q^2\phi_q\).

The mobile electrons have potential energy \(U_q=-e\phi_q\). To first order, \(U_q\) mixes state \(\mathbf k+\mathbf q\) into state \(\mathbf k\) with amplitude \(U_q/(E_k-E_{k+q})\). Adding the conjugate admixture of \(\mathbf k-\mathbf q\) and relabelling it gives \(\delta n_q=-\Pi U_q\), with
\[
\Pi(q)=g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{k+q}}{E_{k+q}-E_k}.
\]
The degeneracy is \(g\), and \(f\) is the Fermi function. Thus \(\sigma_{\rm car}=-e\,\delta n_q=-e^2\Pi\phi_q\). Moving both induced charges to the left and dividing by \(2\epsilon_0q\) gives
\[
\phi_q=\frac{\sigma_q}{2\epsilon_0qK},\qquad
K=\frac{\epsilon+1}{2}+r_0q+\frac{e^2\Pi}{2\epsilon_0q}.
\]
For a unit charge, the magnitude of the electron's potential energy is
\[
W=\frac{e^2}{2\epsilon_0qK}.
\]
In the Born approximation the impurity scattering rate varies as \(W^2\).

**Q:** So a larger \(\epsilon\) raises \(K\) and lowers \(W\). That is my argument.

**A:** It is, although two terms in \(K\) do not depend on the oxide, so the gain is smaller than the ratio of permittivities suggests.

Consider a light-mass channel with \(m=0.20m_0\), \(g=2\), \(r_0=3\) nm and \(5\times10^{12}\) electrons/cm² at 300 K. For scattering through a right angle on the Fermi circle, \(q=\sqrt2k_F=0.793\) nm⁻¹. There \(\Pi=0.671\) eV⁻¹nm⁻², and \(e^2/(2\epsilon_0)=9.048\) eV nm in energy units. The terms independent of the oxide are
\[
3.0(0.793)+\frac{9.048(0.671)}{0.793}\approx10.03.
\]
Static permittivities of 4 and 22 therefore give \(K=2.50+10.03=12.53\) and \(K=11.50+10.03=21.53\). The corresponding \(W\) are 0.911 and 0.530 eV nm². The squared ratio is 0.34: a substantial reduction, but far from \((4/22)^2=0.03\).

**Q:** A threefold reduction is still worth having. Where is the cost?

**A:** In the ions. Much of the static permittivity of many oxides comes from ions moving in response to a field. Ions that can move also vibrate. Represent them by one polar mode:
\[
\epsilon(\omega)=\epsilon_\infty+
\frac{(\epsilon_s-\epsilon_\infty)\omega_T^2}{\omega_T^2-\omega^2}.
\]
The static value is \(\epsilon_s\), the electronic value with frozen ions is \(\epsilon_\infty\), and \(\omega_T\) is the transverse lattice frequency. Let \(K_0,W_0\) belong to \(\epsilon_s\), and \(K_\infty,W_\infty\) to \(\epsilon_\infty\). I assume that the carriers follow the lattice quickly enough to use their static \(\Pi\) in both.

Since \(K\) is linear in \(\epsilon\),
\[
K(\omega)=K_\infty+\frac{(K_0-K_\infty)\omega_T^2}{\omega_T^2-\omega^2}
=\frac{K_0\omega_T^2-K_\infty\omega^2}{\omega_T^2-\omega^2}.
\]
A free oscillation needs a potential without an external charge, hence \(K=0\). Its frequency is
\[
\omega_S^2=\omega_T^2\frac{K_0}{K_\infty}.
\]
Now invert \(K\), substituting \(\omega_T^2=\omega_S^2K_\infty/K_0\):
\[
\begin{aligned}
\frac1{K(\omega)}
&=\frac{\omega_T^2-\omega^2}{K_\infty(\omega_S^2-\omega^2)}\\
&=\frac1{K_\infty}\left[1+\frac{\omega_T^2-\omega_S^2}{\omega_S^2-\omega^2}\right]\\
&=\frac1{K_\infty}-\left(\frac1{K_\infty}-\frac1{K_0}\right)
\frac{\omega_S^2}{\omega_S^2-\omega^2}.
\end{aligned}
\]
Multiplication by \(e^2/(2\epsilon_0q)\) gives
\[
W(\omega)=W_\infty-(W_\infty-W_0)\frac{\omega_S^2}{\omega_S^2-\omega^2}.
\]
The second term is the part of the interaction carried by the ions.

**Q:** That is how ions respond to a charge. How does it tell me how strongly their vibrations scatter an electron?

**A:** The same coupling constant governs both. Let \(Q_q\) be the mode coordinate, scaled to unit mass, and let it give an electron the potential energy \(\sum_q cQ_qe^{i\mathbf q\cdot\mathbf r}\). An electron density component \(n_q\) then drives the mode:
\[
\ddot Q_q=-\omega_S^2Q_q-cn_q
\quad\Longrightarrow\quad
cQ_q=-\frac{c^2n_q}{\omega_S^2-\omega^2}.
\]
In a sheet of area \(A\), the ionic part of \(W(\omega)\) produces the potential energy
\[
-\frac{W_\infty-W_0}{A}\,\frac{\omega_S^2n_q}{\omega_S^2-\omega^2}.
\]
Equating the two gives \(c^2=\omega_S^2(W_\infty-W_0)/A\). The quantum oscillator has \(Q_q=\sqrt{\hbar/(2\omega_S)}\,(a_q+a_{-q}^\dagger)\), so the squared matrix element, without its occupation factor, is
\[
|M_q|^2=\frac{c^2\hbar}{2\omega_S}
=\frac{\hbar\omega_S}{2A}(W_\infty-W_0).
\]
At fixed \(W_\infty\), the drop from \(W_\infty\) to \(W_0\) that weakens the impurity also sets the phonon coupling.

**Q:** Then I need both on the same scale. How do they enter the mobility?

**A:** Through the momentum they remove from a drifting electron gas. Take phonons in equilibrium, with occupation \(N\). Absorption takes an electron from \(\mathbf k\) to \(\mathbf k'=\mathbf k+\mathbf q\); emission reverses it. Without drift they balance:
\[
Nf(1-f')=(N+1)f'(1-f).
\]
A small drift velocity \(\mathbf v\) replaces \(E_k\) by \(E_k-\hbar\mathbf k\cdot\mathbf v\) in the Fermi function, which multiplies \(f/(1-f)\) by \(1+\hbar\mathbf k\cdot\mathbf v/k_BT\) to first order. The ratio of absorption to emission becomes
\[
1+\frac{\hbar(\mathbf k-\mathbf k')\cdot\mathbf v}{k_BT}
=1-\frac{\hbar\mathbf q\cdot\mathbf v}{k_BT}.
\]
Each net absorption adds momentum \(\hbar\mathbf q\), so the force opposes \(\mathbf v\). Averaging over directions replaces \(q_x^2\) by \(q^2/2\). The friction force per area is \(Pv\), where
\[
P=\frac{g}{A k_BT}\sum_{\mathbf k,\mathbf q}
\frac{2\pi}{\hbar}\frac{S_q}{A}f(1-f')
\delta(E'-E-\hbar\omega)\frac{\hbar^2q^2}{2}.
\]
For phonons, \(\omega=\omega_S\) and \(S_q=A|M_q|^2N\).

For \(N_i\) randomly placed impurities per area, \(\omega=0\). The sum over all \(\mathbf k,\mathbf q\) now meets each forward and reverse pair twice, whereas the phonon sum over absorptions meets it once. Hence \(S_q=N_iW_0^2/2\).

The delta function fixes the component of \(\mathbf k\) along \(\mathbf q\):
\[
\frac{\hbar^2}{m}\left(k_\parallel q+\frac{q^2}{2}\right)=\hbar\omega
\quad\Longrightarrow\quad
k_\parallel=\frac{m\omega}{\hbar q}-\frac q2 .
\]
Integrating over \(k_\parallel\) supplies \(m/(\hbar^2q)\). With \(\sum_{\mathbf q}/A=\int q\,dq/(2\pi)\) and \(\sum_{\mathbf k}/A=\int d^2k/(4\pi^2)\),
\[
P=\frac{gm}{8\pi^2\hbar k_BT}\int_0^\infty\!dq\,q^2S_q
\int_{-\infty}^{\infty}\!dk_\perp f(1-f').
\]
In a field \(F\), steady drift requires \(neF=Pv\), where \(n\) is the electron density. Therefore
\[
\frac1\mu=\frac{F}{v}=\frac{P}{en}.
\]
In this drift approximation, impurity and phonon contributions to \(1/\mu\) add.

**Q:** Does a real distribution merely drift? Slow and fast electrons scatter differently.

**A:** It also changes shape. To allow for that, replace \(\hbar\mathbf k\cdot\mathbf v\) by \(\sum_m c_m\varphi_m\), with \(\varphi_m=\hbar k_xE^m\). Weighting the Boltzmann equation by each \(\varphi_m\) gives
\[
eFX_m=\sum_nP_{mn}c_n,\qquad
X_m=g\int\!\frac{d^2k}{(2\pi)^2}\,v_x\varphi_m
\left(-\frac{\partial f}{\partial E}\right).
\]
In \(P_{mn}\), the factor \(\hbar^2q^2/2\) becomes the directional average of \([\varphi_m(k')-\varphi_m(k)][\varphi_n(k')-\varphi_n(k)]\). The particle current is \(\sum_mc_mX_m=n\mu F\), so \(\mu=eX^{\mathsf T}P^{-1}X/n\). I call the result with five functions the full mobility. For the six mobilities tabulated below it differs from the drift result by less than 5%.

**Q:** Is there a criterion I can see without doing the integrals?

**A:** Yes, for soft modes. If \(\hbar\omega_S\ll k_BT\), then \(N\simeq k_BT/(\hbar\omega_S)\), and the phonon strength is \(k_BT(W_\infty-W_0)/2\). Neglecting the small energy transfer as well, the total is
\[
S=\frac12\left[N_iW_0^2+k_BT(W_\infty-W_0)\right].
\]
Compare moving ions with frozen ions, for which \(S=N_iW_\infty^2/2\). Motion helps at this \(q\) if
\[
N_i(W_\infty^2-W_0^2)>k_BT(W_\infty-W_0).
\]
Dividing by the positive difference \(W_\infty-W_0\) leaves
\[
N_i(W_\infty+W_0)>k_BT.
\]
The ions screen a fixed potential, which pays in proportion to impurity density. Their thermal motion costs the same however few impurities there are.

There can also be an optimum. At fixed \(W_\infty\),
\[
\frac{dS}{dW_0}=N_iW_0-\frac{k_BT}{2}=0
\quad\Longrightarrow\quad W_0=\frac{k_BT}{2N_i}.
\]
The second derivative is \(N_i>0\), so this is a minimum of scattering. It can be reached by adding ionic permittivity if it lies below \(W_\infty\). Otherwise, at this \(q\), adding ionic permittivity makes matters worse from the start.

**Q:** Put actual oxides into it. Does the larger permittivity lose?

**A:** I use three rough one-mode models, with the channel above and the impurities in its plane. The names indicate the parameter regime.

| Oxide model | \(\epsilon_s\) | \(\epsilon_\infty\) | \(\hbar\omega_T\) (meV) |
|---|---:|---:|---:|
| SiO₂-like | 4 | 2.5 | 60 |
| Al₂O₃-like | 10 | 3 | 50 |
| HfO₂-like | 22 | 5 | 12 |

Carrier density, impurity density and temperature are held fixed when the oxide changes. The full mobilities in cm²/Vs are:

| Impurities (cm⁻²) | SiO₂-like | Al₂O₃-like | HfO₂-like |
|---|---:|---:|---:|
| \(5\times10^{11}\) | 530 | 408 | 243 |
| \(3\times10^{12}\) | 112 | 143 | 158 |

I call the first row the clean channel and the second the dirty one. The order reverses between them. The drift approximation shows why. With \(10^{12}\) impurities/cm², impurities alone give 336 cm²/Vs for the SiO₂-like oxide and 1054 for the HfO₂-like one. Remote phonons alone give 2377 and 274. Since inverse mobilities add and the impurity part is linear in \(N_i\), equality occurs at
\[
\frac{N_i}{10^{12}\,{\rm cm}^{-2}}=
\frac{1/274-1/2377}{1/336-1/1054}\approx1.6.
\]
The full solution also gives \(1.6\times10^{12}\) cm⁻². Below that density the SiO₂-like oxide beats the HfO₂-like one in this model; above it the HfO₂-like oxide is the better of the two. Near the crossover the Al₂O₃-like oxide beats both: its drift mobilities, 536 for \(10^{12}\) impurities/cm² alone and 630 for phonons alone, combine to about 220 cm²/Vs there, against about 190 for the other two.

**Q:** Is the HfO₂-like oxide worse because its ions are soft, or because they contribute so much permittivity?

**A:** Both matter. Take the permittivity first. At the representative \(q\), \(W_\infty-W_0\) is \(0.876-0.530=0.346\) eV nm², against \(0.969-0.911=0.058\) for the SiO₂-like oxide: a factor of six.

For the effect of stiffness, multiply the two sides of the balance condition and take the square root:
\[
Nf(1-f')=\sqrt{N(N+1)}\sqrt{f(1-f)f'(1-f')}.
\]
With \(x=\hbar\omega_S/k_BT\), \(\sqrt{N(N+1)}=1/[2\sinh(x/2)]\). Relative to its classical value \(1/x\), this factor is \(x/[2\sinh(x/2)]\). The SiO₂-like mode has \(x=61.9/25.85=2.39\), giving 0.80; the HfO₂-like mode has \(x=15.4/25.85=0.60\), giving 0.99. The electron occupations at two separated energies reduce the friction further. The integrated phonon friction is 0.61 and 0.97 of the classical value, respectively. Doubling \(\hbar\omega_T\) of the HfO₂-like oxide raises its clean-channel mobility only from 243 to 265 cm²/Vs, because the phonon friction is still almost 90% of its classical value. Raising \(\hbar\omega_T\) to the SiO₂-like 60 meV gives about 460 in the drift approximation. Keeping 12 meV but taking the SiO₂-like permittivities also gives about 460. Either change alone recovers most of the loss.

**Q:** If ions are the culprit, a permittivity of 22 made entirely by electrons should be harmless.

**A:** In this model it is beneficial. Keep \(2\times10^{12}\) impurities/cm² and start from \(\epsilon_s=\epsilon_\infty=5\), where the mobility is 195 cm²/Vs. Raising both permittivities to 22 gives 593. Raising only the static one, with \(\hbar\omega_T=12\) meV held fixed, gives 184. The first case is a control, not a proposed insulator.

The ionic scan has a very shallow maximum: 197 cm²/Vs at permittivities of 7 and 10, then 192 at 15 and 152 at 80. The simple optimum is \(W_0=0.02585/(2\times0.020)=0.646\) eV nm², which at the representative \(q\) means a permittivity of 14. It predicts an interior optimum but misplaces it.

One \(q\) cannot replace the integral closely. The break-even between frozen and moving ions shows the same limitation: for the HfO₂-like oxide the estimate is
\[
N_i=\frac{0.02585}{0.876+0.530}=0.0184\ {\rm nm}^{-2}
=1.84\times10^{12}\ {\rm cm}^{-2},
\]
while the drift integral gives \(2.06\times10^{12}\). At \(2\times10^{12}\) the estimate even picks the wrong side.

**Q:** Would cooling rescue the high-permittivity oxide?

**A:** It helps it in this comparison. The classical phonon strength is proportional to \(T\), and the quantum factor lowers it further when \(\hbar\omega_S\) exceeds \(k_BT\). At 100 K the crossover between the SiO₂-like and HfO₂-like oxides falls from \(1.6\times10^{12}\) to \(4.8\times10^{11}\) cm⁻². The channel I called clean then lies close to the crossover.

**Q:** How much of this should I carry over to a real transistor?

**A:** The mechanism, but not the crossover density as a design value. The channel parameters are rough values in the regime of monolayer InSe, and real oxides have several polar modes. The oxide fields needed for this carrier density, 2.3 and 0.4 MV/cm for the SiO₂-like and HfO₂-like models, are below the roughly 10 and few MV/cm at which such oxides break down.

Contact is a major idealization. Suppose a vacuum gap \(d\) separates sheet and oxide. Continuity of displacement at the oxide surface gives a gap potential proportional to \(\cosh qz+\epsilon\sinh qz\), with \(z\) measured from that surface. Its logarithmic slope at the sheet, divided by \(q\), is the effective permittivity
\[
\epsilon_{\rm eff}=\frac{\epsilon+\tanh qd}{1+\epsilon\tanh qd}.
\]
This replaces \(\epsilon\) in \(K\). The inverse of \(K\) still has one pole, so the coupling keeps its form, with \(\omega_S\) taken from the new zero of \(K\). For \(d=0.3\) nm, the SiO₂-like and HfO₂-like mobilities become 539 and 513 cm²/Vs in the clean channel, and 95 and 102 in the dirty one. The order survives, but the differences shrink to 5–7%, and the crossover moves to \(7.9\times10^{11}\) cm⁻².

**Q:** And the approximations for the electrons?

**A:** They can overturn the ranking in the dirty channel. Static screening requires \(\omega_S\ll qv_F\), where \(v_F\) is the Fermi velocity. The ratio is 0.09 for the HfO₂-like mode and 0.37 for the SiO₂-like one, so the assumption is better for the former. Removing carrier screening from the phonons altogether gives 93 and 78 cm²/Vs for the SiO₂-like and HfO₂-like oxides in the dirty channel: the high-permittivity advantage disappears. That is an extreme case here, but it shows how much the verdict owes to the carriers.

The Born approximation also favours the high-permittivity oxide. An estimate from first-order phase shifts at the Fermi energy multiplies impurity friction by 0.65 for the SiO₂-like oxide and 0.88 for the HfO₂-like one. Inserted in the crossover formula, these factors give
\[
\frac{1/274-1/2377}{0.65/336-0.88/1054}\approx2.9,
\]
or \(2.9\times10^{12}\) cm⁻², almost the density of the dirty channel. This is only a rough estimate: the largest first-order phase shift is 1.3 radians, and first order ignores the sign of the impurity charge. Phase shifts from the radial wave equation give factors of about 0.70 and 1.03 for impurities that attract electrons, leaving this crossover nearly unchanged. For impurities that repel them the factors are about 0.26 and 0.52. These keep the linearly screened potential, whose phase shifts then displace only about 0.7 and 0.9 of the charge displaced in first order; a self-consistent potential would be stronger, so the factors are probably too small. Taken at face value they move the crossover to roughly \(10^{13}\) cm⁻², and the SiO₂-like oxide would win even in the dirty channel. In that channel \(k_F\) times the mean free path is also only 2.3 and 3.3, so semiclassical transport is marginal. The clean-channel values, 11 and 5, are safer.

Finally, the channel has phonons of its own. An assumed intrinsic mobility of 500 cm²/Vs, added inversely, reduces the clean-channel values to 257 and 164. Adding the same inverse mobility to both leaves their order unchanged but makes the choice of oxide matter less. An equal term is itself an idealization. A polar channel such as InSe has polar phonons of its own, and the oxide screens them too. If 1 nm of \(r_0\) comes from a 22 meV mode, the added term corresponds to about 860 cm²/Vs on the SiO₂-like oxide and 1100 on the HfO₂-like one. That favours the larger permittivity a little without changing the clean-channel order.

**Q:** So what should I ask before choosing the larger permittivity?

**A:** Ask how much of it is ionic, how stiff the ions are, how far they lie from the electrons, and whether impurities still dominate at the operating temperature and carrier density. Also check that changing the oxide does not change the impurity density, which I held fixed. The numerical output gives the remaining intermediate values.

## Calculated quantities

```
Channel: mass 0.20 m0, degeneracy 2, r0 3.0 nm
Carriers 5.0e+12 /cm2; T 300 K; kT 25.85 meV
Fermi energy at T=0: 59.8 meV; ratio to kT 2.31
kF 0.560 /nm; representative q 0.793 /nm
e2/(2 eps0) 9.048 eV nm; hbar2/m 0.3810 eV nm2
Polarizability at q: 0.671 /(eV nm2)
SiO2-like: eps static 4.0, electronic 2.5, TO 60 meV
  K0 12.53, Kinf 11.78, mode 61.9 meV
  W0 0.911, Winf 0.969 eV nm2
  Drift-only mobility: impurities at 1e12/cm2 336, phonons 2377 cm2/Vs
  Phonon friction / classical value: 0.605
Al2O3-like: eps static 10.0, electronic 3.0, TO 50 meV
  K0 15.53, Kinf 12.03, mode 56.8 meV
  W0 0.735, Winf 0.949 eV nm2
  Drift-only mobility: impurities at 1e12/cm2 536, phonons 630 cm2/Vs
  Phonon friction / classical value: 0.645
HfO2-like: eps static 22.0, electronic 5.0, TO 12 meV
  K0 21.53, Kinf 13.03, mode 15.4 meV
  W0 0.530, Winf 0.876 eV nm2
  Drift-only mobility: impurities at 1e12/cm2 1054, phonons 274 cm2/Vs
  Phonon friction / classical value: 0.967
Clean: impurity density 5.0e+11 /cm2
  SiO2-like: full 530.1, drift-only 524.3 cm2/Vs
  Al2O3-like: full 407.7, drift-only 396.7 cm2/Vs
  HfO2-like: full 243.2, drift-only 242.1 cm2/Vs
Dirty: impurity density 3.0e+12 /cm2
  SiO2-like: full 111.6, drift-only 107.1 cm2/Vs
  Al2O3-like: full 142.5, drift-only 139.2 cm2/Vs
  HfO2-like: full 158.3, drift-only 153.8 cm2/Vs
SiO2/HfO2-like crossover, 300 K: full 1.64e+12, drift 1.60e+12 /cm2
Same crossover, 100 K: 4.84e+11 /cm2
Live/frozen-ion break-even: estimate 1.84e+12, drift 2.06e+12 /cm2
Scan at 2.0e+12 /cm2: classical optimum W0 0.646 eV nm2, eps 14.3
  eps 5: ionic 194.9, all-electronic 194.9 cm2/Vs
  eps 7: ionic 197.3, all-electronic 231.2 cm2/Vs
  eps 10: ionic 197.1, all-electronic 290.9 cm2/Vs
  eps 15: ionic 192.2, all-electronic 404.7 cm2/Vs
  eps 22: ionic 183.6, all-electronic 593.3 cm2/Vs
  eps 40: ionic 166.8, all-electronic 1232.5 cm2/Vs
  eps 80: ionic 151.6, all-electronic 3430.4 cm2/Vs
Neglected effects (SiO2-like, HfO2-like):
  clean, 0.3 nm gap: 539.0, 513.4 cm2/Vs
  clean, unscreened phonons: 299.0, 93.0 cm2/Vs
  clean, kF times mean free path: 10.96, 5.03
  dirty, 0.3 nm gap: 94.9, 101.6 cm2/Vs
  dirty, unscreened phonons: 92.5, 77.6 cm2/Vs
  dirty, kF times mean free path: 2.31, 3.27
  Crossover with gap: 7.92e+11 /cm2
  HfO2-like, TO energy doubled, clean: 264.7 cm2/Vs
  Clean + intrinsic 500: 257.3, 163.6 cm2/Vs
  Phase-shift/Born impurity friction: 0.65, 0.88
  Phonon frequency/(q vF): 0.366, 0.091
  Oxide field: 2.26, 0.41 MV/cm
  Gate-metal factor exp(-2qt), t=10 nm: 1.3e-07
```
